# Becke-Johnson damping of the D3 pair energy: both distance limits: a program that tests the result

```python
"""
Result under test: the pair energy with Becke-Johnson damping,
    E(R) = -s6*C6/(R^6 + f^6) - s8*C8/(R^8 + f^8),  f = a1*sqrt(C8/C6) + a2,
is finite at R = 0 when f > 0, and R^6*E(R) tends to -s6*C6 at large R.
R: separation; C6, C8: dispersion coefficients; s6, s8: scale factors;
a1, a2: damping parameters; f: damping radius. Atomic units throughout.
The same is tested for C6 depending on the coordination number N(R).
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40


def bj_energy(R, c6, c8, s6, s8, a1, a2):
    f = a1 * (c8 / c6) ** 0.5 + a2
    return -s6 * c6 / (R**6 + f**6) - s8 * c8 / (R**8 + f**8)


def casimir_polder(alpha_a, w_a, alpha_b, w_b):
    def integrand(u):
        return (alpha_a * w_a**2 / (w_a**2 + u**2)
                * alpha_b * w_b**2 / (w_b**2 + u**2))
    return 3 / np.pi * quad(integrand, 0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]


def drude_interaction(alpha_a, w_a, alpha_b, w_b, R):
    """Exact zero-point shift of two dipole-coupled 3D oscillators, no retardation."""
    w_a, w_b, R = mp.mpf(w_a), mp.mpf(w_b), mp.mpf(R)
    matrix = mp.zeros(6)
    for i, t in enumerate((1, 1, -2)):
        matrix[i, i] = w_a**2
        matrix[i + 3, i + 3] = w_b**2
        coupling = w_a * w_b * mp.sqrt(mp.mpf(alpha_a) * alpha_b) * t / R**3
        matrix[i, i + 3] = coupling
        matrix[i + 3, i] = coupling
    squares = mp.eigsy(matrix, eigvals_only=True)
    return sum(mp.sqrt(v) for v in squares) / 2 - 3 * (w_a + w_b) / 2


# Casimir-Polder coefficient against exact diagonalization, unequal atoms
c6_integral = casimir_polder(20, 0.5, 9, 0.8)
c6_diagonal = float(-mp.mpf(1000)**6 * drude_interaction(20, 0.5, 9, 0.8, 1000))
assert abs(c6_diagonal / c6_integral - 1) < 1e-7


# Taylor coefficients from the definition, by a contour integral
def taylor_coefficient(func, radius, n, points=64):
    phase = np.exp(2j * np.pi * np.arange(points) / points)
    return np.mean(func(radius * phase) * phase**(-n)).real / radius**n


t6, t8, ta1, ta2, tc6, tc8 = 0.7, 1.3, 0.45, 3.9, 80.0, 2300.0
tf = ta1 * np.sqrt(tc8 / tc6) + ta2


def trial(R):
    return bj_energy(R, tc6, tc8, t6, t8, ta1, ta2)


near = {0: -t6 * tc6 / tf**6 - t8 * tc8 / tf**8,
        6: t6 * tc6 / tf**12, 8: t8 * tc8 / tf**16}
far = {6: -t6 * tc6, 8: -t8 * tc8,
       12: t6 * tc6 * tf**6, 16: t8 * tc8 * tf**8}
r_near, r_far = tf / 2, 1 / (2 * tf)
for n in range(0, 10):
    found = taylor_coefficient(trial, r_near, n)
    assert abs(found - near.get(n, 0)) * r_near**n < 1e-12 * abs(near[0])
for n in range(0, 18):
    found = taylor_coefficient(lambda x: trial(1 / x), r_far, n)
    assert abs(found - far.get(n, 0)) * r_far**n < 1e-11 * tc6 * r_far**6

# Worked example: identical model atoms, round parameters
alpha, omega, q_atom = 20.0, 0.5, 12.0
s6, s8, a1, a2 = 1.0, 0.8, 0.4, 4.6
c6 = casimir_polder(alpha, omega, alpha, omega)
c8 = 3 * c6 * np.sqrt(q_atom * q_atom)
r0 = np.sqrt(c8 / c6)
f = a1 * r0 + a2


def damped(R):
    return bj_energy(R, c6, c8, s6, s8, a1, a2)


def undamped(R):
    return bj_energy(R, c6, c8, s6, s8, 0.0, 0.0)


def ratio(R):
    return -R**6 * damped(R) / (s6 * c6)


e_zero = damped(0.0)
grid = np.linspace(0.5, 200, 4000)
assert np.all(np.diff(damped(grid)) > 0)
assert np.all(np.abs(damped(grid)) <= abs(e_zero))
assert np.all(ratio(grid) - 1 >= -(f / grid)**6)
assert np.all(ratio(grid) - 1 <= s8 * r0**2 / (s6 * grid**2))
slope = np.log(undamped(1e-3) / undamped(1e-2)) / np.log(0.1)
assert abs(slope + 8) < 1e-4

# The damped curve reaches the exact unretarded oscillator energy at long range
exact_far = float(drude_interaction(alpha, omega, alpha, omega, 10000))
far_quotient = damped(10000.0) / exact_far
assert abs(far_quotient - 1) < 1e-6
r_percent = brentq(lambda R: ratio(R) - 1.01, 20, 200)
r_percent_bound = np.sqrt(s8 * r0**2 / (s6 * 0.01))
assert r_percent <= r_percent_bound
assert np.all(np.abs(ratio(np.linspace(r_percent + 0.01, 2000, 4000)) - 1) < 0.01)

# Coordination-dependent C6: references at coordination numbers 0 and 1
k1, k2, k3, cov_sum = 16, mp.mpf(4) / 3, 4, 4
reference = {(0, 0): 150, (0, 1): 125, (1, 0): 125, (1, 1): 105}


def coordination(R):
    return 1 / (1 + mp.exp(-k1 * (k2 * cov_sum / R - 1)))


def c6_average(n_a, n_b):
    top = bottom = mp.mpf(0)
    for (i, j), value in reference.items():
        weight = mp.exp(-k3 * ((n_a - i)**2 + (n_b - j)**2))
        top += weight * value
        bottom += weight
    return top / bottom


def variable_energy(R):
    n = coordination(R)
    c = c6_average(n, n)
    return bj_energy(R, c, 3 * q_atom * c, s6, s8, a1, a2)


for n_a in np.linspace(0, 4, 9):
    for n_b in np.linspace(0, 4, 9):
        assert 105 <= c6_average(mp.mpf(n_a), mp.mpf(n_b)) <= 150

c6_contact = c6_average(mp.mpf(1), mp.mpf(1))
e_contact = -c6_contact * (s6 / mp.mpf(f)**6 + s8 * r0**2 / mp.mpf(f)**8)
assert abs(variable_energy(mp.mpf("0.01")) / e_contact - 1) < 1e-12
start = variable_energy(mp.mpf("1e-5"))
step = mp.mpf("0.05")
rise = (variable_energy(step) - start) / step**6
assert abs(rise / (s6 * c6_contact / mp.mpf(f)**12) - 1) < 1e-4

n_inf = 1 / (1 + mp.exp(k1))
c6_inf = c6_average(n_inf, n_inf)
upper = 1 / (1 + mp.exp(k3 * (1 - 2 * n_inf)))
dc6_dn = 4 * k3 * upper * (1 - upper) * (-25 * (1 - upper) - 20 * upper)
c7 = dc6_dn * n_inf * (1 - n_inf) * k1 * k2 * cov_sum
R_huge = mp.mpf(10)**14
c6_seen = -R_huge**6 * variable_energy(R_huge) / s6
assert abs(c6_seen / c6_inf - 1) < 1e-12
assert abs((c6_seen - c6_inf) * R_huge / c7 - 1) < 1e-5
r_cross = s8 * 3 * q_atom * c6_inf / (s6 * abs(c7))

kj = (constants.physical_constants["Hartree energy"][0]
      * constants.N_A / 1000)
print(f"Polarizability of each atom: {alpha:.1f} bohr^3")
print(f"Oscillator frequency (hbar = 1): {omega:.2f} Eh")
print(f"Q of each atom: {q_atom:.1f} bohr^2")
print(f"s6 = {s6:.2f}, s8 = {s8:.2f}, a1 = {a1:.2f} (no unit)")
print(f"a2 = {a2:.2f} bohr")
print(f"C6 from Casimir-Polder integral: {c6:.4f} Eh bohr^6")
print(f"C8: {c8:.2f} Eh bohr^8")
print(f"R0: {r0:.4f} bohr")
print(f"Damping radius f: {f:.4f} bohr")
print(f"Unequal oscillators, C6 integral: {c6_integral:.6f} Eh bohr^6")
print(f"Unequal oscillators, C6 diagonalized: {c6_diagonal:.6f} Eh bohr^6")
print(f"E(0), C6 part: {-1000 * s6 * c6 / f**6:.4f} mEh")
print(f"E(0), C8 part: {-1000 * s8 * c8 / f**8:.4f} mEh")
print(f"E(0), total: {1000 * e_zero:.4f} mEh = {kj * e_zero:.3f} kJ/mol")
print(f"Undamped small-R power of R: {slope:.5f}")
print("R/bohr, damped E/mEh, undamped E/mEh, damped/(-C6/R^6):")
for R in (1.0, 2.0, 4.0, 7.0, 10.0, 20.0, 50.0, 100.0):
    print(f"{R:6.1f} {1000 * damped(R):13.5e} "
          f"{1000 * undamped(R):13.5e} {ratio(R):10.6f}")
print(f"Damped/exact unretarded energy at 10000 bohr: {far_quotient:.8f}")
print(f"Damped energy within 1 percent of leading term beyond: {r_percent:.2f} bohr")
print(f"Same distance from the bound: {r_percent_bound:.2f} bohr")
print("Coordination-dependent example:")
print("Reference C6 for N = (0,0), (0,1), (1,1): "
      f"{reference[0, 0]}, {reference[0, 1]}, {reference[1, 1]} Eh bohr^6")
print(f"k1 = {k1}, k2 = {float(k2):.4f}, k3 = {k3} (no unit)")
print(f"Sum of covalent radii S: {cov_sum} bohr")
print(f"C6 at zero separation: {float(c6_contact):.4f} Eh bohr^6")
print(f"E(0): {float(1000 * e_contact):.4f} mEh"
      f" = {float(kj * e_contact):.3f} kJ/mol")
print(f"N at infinite separation: {float(n_inf):.4e} (no unit)")
print(f"C6 at infinite separation: {float(c6_inf):.4f} Eh bohr^6")
print("Shift from free-atom reference: "
      f"{float(100 * (c6_inf / reference[0, 0] - 1)):.3f} percent")
print(f"c7: {float(c7):.4e} Eh bohr^7")
print(f"R^-7 and R^-8 terms equal in size at: {float(r_cross):.3e} bohr")
print("every check passed")
```

Printed output:

```
Polarizability of each atom: 20.0 bohr^3
Oscillator frequency (hbar = 1): 0.50 Eh
Q of each atom: 12.0 bohr^2
s6 = 1.00, s8 = 0.80, a1 = 0.40 (no unit)
a2 = 4.60 bohr
C6 from Casimir-Polder integral: 150.0000 Eh bohr^6
C8: 5400.00 Eh bohr^8
R0: 6.0000 bohr
Damping radius f: 7.0000 bohr
Unequal oscillators, C6 integral: 83.076923 Eh bohr^6
Unequal oscillators, C6 diagonalized: 83.076923 Eh bohr^6
E(0), C6 part: -1.2750 mEh
E(0), C8 part: -0.7494 mEh
E(0), total: -2.0244 mEh = -5.315 kJ/mol
Undamped small-R power of R: -8.00000
R/bohr, damped E/mEh, undamped E/mEh, damped/(-C6/R^6):
   1.0  -2.02434e+00  -4.47000e+06   0.000013
   2.0  -2.02363e+00  -1.92188e+04   0.000863
   4.0  -1.97304e+00  -1.02539e+02   0.053877
   7.0  -1.01218e+00  -2.02435e+00   0.793878
  10.0  -1.75056e-01  -1.93200e-01   1.167038
  20.0  -2.50816e-03  -2.51250e-03   1.070149
  50.0  -9.71052e-06  -9.71059e-06   1.011512
 100.0  -1.50432e-07  -1.50432e-07   1.002880
Damped/exact unretarded energy at 10000 bohr: 1.00000029
Damped energy within 1 percent of leading term beyond: 53.65 bohr
Same distance from the bound: 53.67 bohr
Coordination-dependent example:
Reference C6 for N = (0,0), (0,1), (1,1): 150, 125, 105 Eh bohr^6
k1 = 16, k2 = 1.3333, k3 = 4 (no unit)
Sum of covalent radii S: 4 bohr
C6 at zero separation: 105.7211 Eh bohr^6
E(0): -1.4268 mEh = -3.746 kJ/mol
N at infinite separation: 1.1254e-07 (no unit)
C6 at infinite separation: 149.1023 Eh bohr^6
Shift from free-atom reference: -0.598 percent
c7: -6.7602e-05 Eh bohr^7
R^-7 and R^-8 terms equal in size at: 6.352e+07 bohr
every check passed
```
